# Indirect absorption between parabolic bands in one, two and three dimensions: a numerical check

```python
# Result under test: indirect absorption with a constant matrix element between
# parabolic bands in d dimensions follows the pair density
#   J_d(D) = prod_i sqrt(me_i*mh_i) * D**(d-1) / ((2 pi hbar^2)**d * Gamma(d)),
# D = excess energy above onset; me_i, mh_i = electron and hole masses by axis.
# Thus D^2 in bulk, linear in a film, a step in a wire (free pairs, per spin).
# Energies in eV, lengths in nm, masses in free-electron masses.
import numpy as np
import sympy as sp
from math import pi, sqrt, gamma, log2, exp
from scipy import constants as sc
from scipy.integrate import quad

H = sc.hbar**2 / sc.m_e / sc.e * 1e18      # hbar^2/m0 in eV nm^2


def pair_density(excess, me, mh):
    d = len(me)
    root = np.prod(np.sqrt(np.array(me) * np.array(mh)))
    return root * excess**(d - 1) / ((2 * pi * H)**d * gamma(d))


# Rough typical silicon parameters
m_long, m_tran, m_hole = 0.92, 0.19, 0.50
gap, phonon, temperature = 1.12, 0.058, 300.0
eps_r, direct_gap = 11.7, 3.4
thick = 3.0
alpha_ref, excess_ref = 100.0, 0.100       # rough bulk anchor, cm^-1 and eV


# ---- Test 1: count box states and pairs explicitly ----
def box_levels(masses, box, e_max):
    unit = 0.5 * H * (2 * pi / box)**2
    levels = np.zeros(1)
    for m in masses:
        top = int(sqrt(e_max * m / unit)) + 1
        n = np.arange(-top, top + 1)
        levels = (levels[:, None] + unit * n**2 / m).ravel()
        levels = levels[levels <= e_max]
    return np.sort(levels)


def count_pairs(electrons, holes, e_top):
    return int(np.searchsorted(holes, e_top - electrons, side='right').sum())


electron_axes = {1: [m_tran], 2: [m_tran, m_tran],
                 3: [m_long, m_tran, m_tran]}
boxes = {1: 20000.0, 2: 600.0, 3: 150.0}
low, high, half = 0.05, 0.10, 0.005
power, direct_power, count_ratio = {}, {}, {}
for d in (1, 2, 3):
    me, mh, box = electron_axes[d], [m_hole] * d, boxes[d]
    el = box_levels(me, box, high + half)
    ho = box_levels(mh, box, high + half)
    shell = [count_pairs(el, ho, e + half) - count_pairs(el, ho, e - half)
             for e in (low, high)]
    power[d] = log2(shell[1] / shell[0])
    # integral of the pair density from 0 to high, times (box volume)^2
    expected = box**(2 * d) * quad(
        lambda e: pair_density(e, me, mh), 0, high)[0]
    count_ratio[d] = count_pairs(el, ho, high) / expected
    assert abs(power[d] - (d - 1)) < 0.03
    assert abs(count_ratio[d] - 1) < 0.01
    # direct transitions: electron and hole share one wavevector
    reduced = [a * b / (a + b) for a, b in zip(me, mh)]
    tied = box_levels(reduced, 2 * box, high)
    direct_power[d] = log2(len(tied) / np.sum(tied <= low)) - 1
    assert abs(direct_power[d] - (d / 2 - 1)) < 0.05

# ---- Test 2: convolution of the two densities of states ----
beta_value = {}
for d in (1, 2, 3):
    me, mh = electron_axes[d], [m_hole] * d
    p = d / 2 - 1
    integral = quad(lambda x: 1.0, 0, high, weight='alg', wvar=(p, p))[0]
    beta_value[d] = integral / high**(d - 1)
    coef_e = sqrt(np.prod(me)) / ((2 * pi * H)**(d / 2) * gamma(d / 2))
    coef_h = sqrt(np.prod(mh)) / ((2 * pi * H)**(d / 2) * gamma(d / 2))
    assert np.isclose(coef_e * coef_h * integral,
                      pair_density(high, me, mh), rtol=1e-7)

# ---- Test 3: phonon sum across a hard-wall film of unit thickness ----
z = np.linspace(0, 1, 2001)
q = np.arange(-200, 200.1, 0.5)
phase = np.exp(1j * np.outer(q, z))
overlap = {}
for n, m in ((1, 1), (2, 1), (2, 2)):
    product = 2 * np.sin(n * pi * z) * np.sin(m * pi * z)
    form = phase @ product * (z[1] - z[0])
    overlap[n, m] = np.sum(np.abs(form)**2) * (q[1] - q[0]) / (2 * pi)
    assert abs(overlap[n, m] - (1.5 if n == m else 1.0)) < 1e-3


# ---- Confined layers: sum over subband pairs, per valley and volume ----
def level(mass, width):
    return 0.5 * H * (pi / width)**2 / mass


def confined_rate(above_bulk_edge, width, confined, free):
    energy, weight = np.zeros(1), np.ones(1)
    for me, mh in confined:
        e1, h1 = level(me, width), level(mh, width)
        n = np.arange(1, int(sqrt(above_bulk_edge / e1)) + 2)[:, None]
        m = np.arange(1, int(sqrt(above_bulk_edge / h1)) + 2)[None, :]
        pair = (e1 * n**2 + h1 * m**2).ravel()
        w = ((1 + 0.5 * (n == m)) / width**2).ravel()
        keep = pair < above_bulk_edge
        pair, w = pair[keep], w[keep]
        energy = (energy[:, None] + pair[None, :]).ravel()
        weight = (weight[:, None] * w[None, :]).ravel()
        keep = energy < above_bulk_edge
        energy, weight = energy[keep], weight[keep]
    me_free = [a for a, b in free]
    mh_free = [b for a, b in free]
    return float(np.sum(weight * pair_density(
        above_bulk_edge - energy, me_free, mh_free)))


axis_long, axis_tran = (m_long, m_hole), (m_tran, m_hole)
film = ([axis_long], [axis_tran, axis_tran])
wire = ([axis_long, axis_tran], [axis_tran])


def bulk_rate(excess):
    return pair_density(excess, electron_axes[3], [m_hole] * 3)


# ---- Test 4: thick film and thick wire return to the bulk law ----
# The surface correction falls as 1/width and is removed by extrapolation.
bulk_limit = {}
for name, shape, width in (('film', film, 40.0), ('wire', wire, 60.0)):
    r1 = confined_rate(0.1, width, *shape) / bulk_rate(0.1)
    r2 = confined_rate(0.1, 2 * width, *shape) / bulk_rate(0.1)
    bulk_limit[name] = 2 * r2 - r1
    assert abs(bulk_limit[name] - 1) < 0.015

# ---- Worked example ----
e_long, e_tran = level(m_long, thick), level(m_tran, thick)
h_one = level(m_hole, thick)
shift_film = e_long + h_one
shift_wire = e_long + e_tran + 2 * h_one
next_pair = 3 * min(e_long, h_one)
light_valley = e_tran - e_long
assert min(next_pair, light_valley) > excess_ref

ratio_film = (confined_rate(shift_film + excess_ref, thick, *film)
              / bulk_rate(excess_ref))
ratio_wire = (confined_rate(shift_wire + excess_ref, thick, *wire)
              / bulk_rate(excess_ref))
assert np.isclose(ratio_film, 12 * sqrt(e_long * h_one) / (pi * excess_ref))
assert np.isclose(ratio_wire, 72 / pi**2 * sqrt(e_long * h_one)
                  * sqrt(e_tran * h_one) / excess_ref**2)

onset = {'bulk': gap + phonon, 'film': gap + phonon + shift_film,
         'wire': gap + phonon + shift_wire}
valleys = {'bulk': 6, 'film': 2, 'wire': 4}
scale = (alpha_ref * (onset['bulk'] + excess_ref)
         / (valleys['bulk'] * bulk_rate(excess_ref)))


def alpha(kind, excess):
    if kind == 'bulk':
        rate = bulk_rate(excess)
    elif kind == 'film':
        rate = confined_rate(shift_film + excess, thick, *film)
    else:
        rate = confined_rate(shift_wire + excess, thick, *wire)
    return scale * valleys[kind] * rate / (onset[kind] + excess)


def wavelength(energy):
    return sc.h * sc.c / (energy * sc.e) * 1e9


# ---- Sizes of neglected effects ----
kt = sc.k * temperature / sc.e
occupation = 1 / (exp(phonon / kt) - 1)
branch = (occupation * confined_rate(
    shift_film + excess_ref + 2 * phonon, thick, *film)
    / ((occupation + 1) * confined_rate(
        shift_film + excess_ref, thick, *film)))

# lowest exciton of the ideal 2D limit: energy in Ry, length in Bohr radii
r = sp.symbols('r', positive=True)
psi = sp.sqrt(8 / sp.pi) * sp.exp(-2 * r)
ham = -(sp.diff(psi, r, 2) + sp.diff(psi, r) / r) - 2 * psi / r
binding_ry = -sp.simplify(ham / psi)
assert binding_ry == 4
assert sp.simplify(sp.integrate(2 * sp.pi * r * psi**2, (r, 0, sp.oo)) - 1) == 0
contact = float(psi.subs(r, 0)**2)
mu = m_tran * m_hole / (m_tran + m_hole)
rydberg = sc.value('Rydberg constant times hc in eV') * mu / eps_r**2
radius = sc.value('Bohr radius') * 1e9 * eps_r / mu
exciton_step = (m_tran + m_hole) / (2 * pi * H) * contact / radius**2
exciton_ratio = exciton_step / pair_density(
    excess_ref, [m_tran] * 2, [m_hole] * 2)
assert np.isclose(exciton_ratio, 32 * rydberg / excess_ref, rtol=1e-5)

detuning = direct_gap - onset['film']
denominator_factor = (detuning / (detuning - excess_ref))**2
omega_factor = onset['film'] / (onset['film'] + excess_ref)
hole_shift = level(0.30, thick) - h_one
layer = 0.136
layer_shift = (level(m_long, thick - layer) + level(m_hole, thick - layer)
               - shift_film)

for d in (1, 2, 3):
    print(f"d={d}: counted indirect onset power {power[d]:.3f}, "
          f"direct {direct_power[d]:.3f}")
    print(f"d={d}: pairs counted/formula {count_ratio[d]:.4f}, "
          f"B(d/2,d/2) {beta_value[d]:.4f}")
print(f"Overlap x thickness: (1,1) {overlap[1, 1]:.4f}, "
      f"(2,1) {overlap[2, 1]:.4f}")
print(f"Extrapolated to bulk: film {bulk_limit['film']:.4f}, "
      f"wire {bulk_limit['wire']:.4f}")
print(f"Input masses: long {m_long}, transverse {m_tran}, hole {m_hole} m0")
print(f"Input gap {gap} eV, phonon {phonon*1e3:.0f} meV, "
      f"T {temperature:.0f} K")
print(f"Input thickness {thick} nm, permittivity {eps_r}, "
      f"direct gap {direct_gap} eV")
print(f"Input bulk anchor {alpha_ref:.0f} cm^-1 at "
      f"{excess_ref*1e3:.0f} meV excess")
print(f"Constant hbar^2/m0 = {H:.5f} eV nm^2")
print(f"Electron level, long mass: {e_long*1e3:.1f} meV")
print(f"Electron level, transverse mass: {e_tran*1e3:.1f} meV")
print(f"Hole level: {h_one*1e3:.1f} meV")
for kind in ('bulk', 'film', 'wire'):
    print(f"{kind}: valleys {valleys[kind]}, onset {onset[kind]:.3f} eV = "
          f"{wavelength(onset[kind]):.0f} nm")
    print(f"{kind}: alpha at 50 meV {alpha(kind, 0.05):.1f}, "
          f"at 100 meV {alpha(kind, 0.1):.1f} cm^-1")
print(f"Film/bulk free-pair rate per valley and volume, 100 meV: {ratio_film:.3f}")
print(f"Wire/bulk free-pair rate per valley and volume, 100 meV: {ratio_wire:.3f}")
print(f"Film single-pass absorption at 100 meV: "
      f"{alpha('film', 0.1)*thick*1e-7:.2e}")
print(f"Next subband pair above onset: {next_pair*1e3:.1f} meV")
print(f"Other film valleys above onset: {light_valley*1e3:.1f} meV")
print(f"Thermal energy {kt*1e3:.2f} meV, phonon occupation {occupation:.4f}")
print(f"Film phonon-absorbed/emitted rate, lowest two valleys only, 100 meV: {branch:.3f}")
print(f"Exciton: mu {mu:.4f} m0, Ry {rydberg*1e3:.1f} meV, "
      f"radius {radius:.2f} nm")
print(f"Ideal 2D exciton binding: {float(binding_ry)*rydberg*1e3:.1f} meV")
print(f"Ideal planar exciton step equals free line at: "
      f"{exciton_ratio*excess_ref*1e3:.0f} meV")
print(f"Ideal planar exciton step/free-pair rate at 100 meV: {exciton_ratio:.2f}")
print(f"Energy-denominator factor over 100 meV: {denominator_factor:.3f}")
print(f"1/omega factor over 100 meV: {omega_factor:.3f}")
print(f"Onset shift for normal hole mass 0.30: {hole_shift*1e3:.1f} meV")
print(f"Onset shift, film thinner by {layer} nm: {layer_shift*1e3:.1f} meV")
print("all assertions hold")
```

It prints:

```
d=1: counted indirect onset power 0.000, direct -0.500
d=1: pairs counted/formula 1.0000, B(d/2,d/2) 3.1416
d=2: counted indirect onset power 1.000, direct -0.000
d=2: pairs counted/formula 1.0000, B(d/2,d/2) 1.0000
d=3: counted indirect onset power 1.996, direct 0.498
d=3: pairs counted/formula 1.0001, B(d/2,d/2) 0.3927
Overlap x thickness: (1,1) 1.5000, (2,1) 1.0000
Extrapolated to bulk: film 0.9998, wire 0.9983
Input masses: long 0.92, transverse 0.19, hole 0.5 m0
Input gap 1.12 eV, phonon 58 meV, T 300 K
Input thickness 3.0 nm, permittivity 11.7, direct gap 3.4 eV
Input bulk anchor 100 cm^-1 at 100 meV excess
Constant hbar^2/m0 = 0.07620 eV nm^2
Electron level, long mass: 45.4 meV
Electron level, transverse mass: 219.9 meV
Hole level: 83.6 meV
bulk: valleys 6, onset 1.178 eV = 1052 nm
bulk: alpha at 50 meV 26.0, at 100 meV 100.0 cm^-1
film: valleys 2, onset 1.307 eV = 949 nm
film: alpha at 50 meV 36.9, at 100 meV 71.2 cm^-1
wire: valleys 4, onset 1.610 eV = 770 nm
wire: alpha at 50 meV 312.6, at 100 meV 303.4 cm^-1
Film/bulk free-pair rate per valley and volume, 100 meV: 2.353
Wire/bulk free-pair rate per valley and volume, 100 meV: 6.092
Film single-pass absorption at 100 meV: 2.14e-05
Next subband pair above onset: 136.2 meV
Other film valleys above onset: 174.5 meV
Thermal energy 25.85 meV, phonon occupation 0.1187
Film phonon-absorbed/emitted rate, lowest two valleys only, 100 meV: 0.286
Exciton: mu 0.1377 m0, Ry 13.7 meV, radius 4.50 nm
Ideal 2D exciton binding: 54.7 meV
Ideal planar exciton step equals free line at: 438 meV
Ideal planar exciton step/free-pair rate at 100 meV: 4.38
Energy-denominator factor over 100 meV: 1.103
1/omega factor over 100 meV: 0.929
Onset shift for normal hole mass 0.30: 55.7 meV
Onset shift, film thinner by 0.136 nm: 12.5 meV
all assertions hold
```
